# Cation mixing entropy and the stability of Al2TiO5 against its oxides

## Problem

Aluminium titanate can form where alumina and titania touch:

$$
\mathrm{Al_2O_3+TiO_2\longrightarrow Al_2TiO_5}.
$$

Take the enthalpy of this reaction to be $\Delta H=+20$ kJ per mole of $\mathrm{Al_2TiO_5}$ formula units. The positive sign means that heat is absorbed, so enthalpy alone favours the two binary oxides.

The crystal has three cation sites per formula unit: one of a kind called M1 and two of a kind called M2. Suppose that Al and Ti are distributed at random over all three. The binary oxides are pure, with no cation disorder, and all entropy changes other than that of cation mixing vanish.

(a) Show that random mixing supplies about 15.9 J/(mol K).

(b) Show that this entropy offsets the formation enthalpy above about 1260 K.

(c) Which of the assumptions matter most for the temperature found in (b)?

## Hints

1. Count the ways to choose the Ti sites in a crystal of $N$ formula units. Exchanging two Al ions with each other gives no new arrangement.
2. Use $S=k\ln W$ and Stirling's formula. Keep track of whether "per mole" refers to formula units or to cations.
3. At fixed temperature and pressure, the sign of $\Delta G=\Delta H-T\Delta S$ decides which side of the reaction is stable.
4. For (c), ask whether each neglected effect changes the enthalpy, the entropy or both.

## Solution

### (a) The mixing entropy

A crystal of $N$ formula units has $3N$ cation sites, occupied by $2N$ Al and $N$ Ti ions. The number of distinct arrangements is

$$
W=\frac{(3N)!}{(2N)!\,N!}.
$$

The oxygen sites are all filled by oxygen and contribute a factor of one. Random mixing means that all $W$ arrangements are equally likely, so $S=k\ln W$.

For large $n$, Stirling's formula is

$$
\ln n!\simeq n\ln n-n+\tfrac12\ln(2\pi n).
$$

Apply it to the three factorials. The linear terms cancel, since $-3N+2N+N=0$. The remaining large terms are

$$
3N\ln(3N)-2N\ln(2N)-N\ln N
=N(3\ln3-2\ln2),
$$

because the coefficients of $\ln N$ add to $3N-2N-N=0$. The square-root factors in Stirling's formula give

$$
\frac12\ln\frac{2\pi(3N)}{2\pi(2N)\,2\pi N}
=-\frac12\ln\frac{4\pi N}{3}.
$$

One mole contains $N_A$ formula units, and $kN_A=R$. The entropy per mole of formula units is therefore

$$
\frac{R\ln W}{N}\simeq R(3\ln3-2\ln2)
-\frac{R}{2N}\ln\frac{4\pi N}{3}.
$$

The last term vanishes for a large crystal, leaving

$$
S_{\rm mix}=R(3\ln3-2\ln2).
$$

This is the familiar mixing formula for site fractions $2/3$ and $1/3$, multiplied by three sites:

$$
S_{\rm mix}=-3R\left[\frac23\ln\frac23+\frac13\ln\frac13\right].
$$

To see the equality, expand the logarithms: the bracket is $\frac23\ln2-\ln3$, and multiplication by $-3R$ gives the previous expression. Numerically,

$$
S_{\rm mix}=1.9095\times8.3145
=15.88\ \mathrm{J/(mol\,K)}.
$$

Per mole of cations the value is one third of this, 5.29 J/(mol K). The reaction enthalpy refers to formula units, so the larger number belongs in the free energy.

Exact counting shows how the large-crystal limit is reached. The entropy per mole of formula units is 9.13 J/(mol K) for $N=1$, 15.63 for $N=100$ and 15.872 for $N=10\,000$. The remaining deficit in the last case is 0.004 J/(mol K), as the logarithmic term predicts.

### (b) The crossing temperature

The reactants have one cation arrangement each, so their configurational entropy is zero. With no other entropy change, $\Delta S=S_{\rm mix}$.

The assumption also fixes the temperature dependence of the enthalpy. At constant pressure and fixed cation distribution,

$$
\frac{d\Delta H}{dT}=T\frac{d\Delta S}{dT}.
$$

Since $\Delta S$ is the constant $S_{\rm mix}$, the right side is zero and $\Delta H$ is constant too. Hence

$$
\Delta G(T)=\Delta H-TS_{\rm mix}.
$$

This is a straight line with negative slope. It crosses zero once, at

$$
T^*=\frac{\Delta H}{S_{\rm mix}}
=\frac{20\,000\ \mathrm{J/mol}}{15.877\ \mathrm{J/(mol\,K)}}
\simeq1260\ \mathrm{K},
$$

or about 987 °C. Above $T^*$, the term $TS_{\rm mix}$ exceeds $\Delta H$ and the ternary compound has the lower free energy. Below it, the binary oxides do.

The free energies are modest on both sides: $\Delta G=+4.1$ kJ/mol at 1000 K and $-3.8$ kJ/mol at 1500 K. Within this model, an alumina–titania interface is stable against forming this compound at the first temperature and has a driving force to react at the second. The sign says nothing about the rate, which depends on nucleation and cation diffusion.

### (c) What the result depends on

**Randomness.** Random mixing gives the largest configurational entropy possible for this composition and these sites. If arrangement $i$ has probability $p_i$, then $S=-k\sum_i p_i\ln p_i$. Using $\ln u\le u-1$ with $u=1/(Wp_i)$,

$$
\frac{S}{k}-\ln W=\sum_i p_i\ln\frac1{Wp_i}
\le\sum_i\left(\frac1W-p_i\right)\le0,
$$

where the sums run over arrangements with $p_i>0$. Any order, whether between site types or between neighbours, can therefore only lower the configurational entropy. Its effect on $T^*$ also depends on the enthalpy, as the first variation shows.

**The enthalpy.** From $T^*=\Delta H/S_{\rm mix}$, a change of $-2$ or $+2$ kJ/mol in $\Delta H$, with the entropy held fixed, moves the crossing to 1134 or 1386 K. A ten per cent change in enthalpy gives a ten per cent change in temperature.

**Pure reactants.** Suppose that a fraction $c=0.01$ of the formula units in titania is an ideal dilute solute. The chemical potential of $\mathrm{TiO_2}$ then changes by $RT\ln(1-c)$, which is negative. Because $\mathrm{TiO_2}$ is a reactant, this change is subtracted in $\Delta G$:

$$
\Delta G=\Delta H-TS_{\rm mix}-RT\ln(1-c).
$$

Setting this to zero gives $T=\Delta H/[S_{\rm mix}+R\ln(1-c)]=1266$ K, a rise of less than 10 K. This assumes that the solute stays out of the product: if it replaces Ti there at the same fraction the shift vanishes, and if it is enriched there the crossing falls. It also assumes that the solute creates no other defects; oxygen vacancies, for example, would add to the shift.

**Bulk material.** For cubic grains of edge $d$, each grain has face area $6d^2$, shared with its neighbours. The boundary area per volume is thus $3/d$. With a rough boundary energy $\gamma=0.5$ J/m², a rough molar volume $V_m=49$ cm³/mol and $d=1$ µm,

$$
\frac{3\gamma V_m}{d}
=\frac{3(0.5)(49\times10^{-6})}{10^{-6}}
=73.5\ \mathrm{J/mol}.
$$

Charging all of this to the product, with no credit for boundaries in the reactants, raises the crossing to about 1264 K. The pressure–volume term is already part of $\Delta H$; at 1 bar, with a rough reaction volume of 5 cm³/mol, it is only 0.5 J/mol.

The boundary term grows as $1/d$. For 10 nm grains the same estimate is 7.35 kJ/mol, more than a third of $\Delta H$. The bulk result should therefore not be carried over to a nanometre-scale barrier layer. A layer clamped by its substrate may also store elastic energy, which is not included here.

**The real compound.** The value of 20 kJ/mol is a rough one for aluminium titanate formed from the stable oxides, corundum and rutile. Metastable reactants lower it: $\gamma$-alumina lies roughly 20 kJ/mol above corundum, as much as $\Delta H$ itself, so the result does not carry over to films of transition or amorphous oxides. The bulk compound is known to decompose into its binary oxides below very roughly 1500 K, although cooled material can persist when cation diffusion is slow. If the given $\Delta H$ held at that temperature, the total entropy change would have to be

$$
\frac{20\,000}{1500}=13.3\ \mathrm{J/(mol\,K)},
$$

which is 2.5 J/(mol K) below $S_{\rm mix}$. Cation order, non-configurational entropy and an error in the enthalpy all enter this difference, and the comparison cannot separate them. A preference between M1 and M2 alone (Variation 1) would need $w$ of about $+26$ or $-33$ kJ/mol to account for it. The non-configurational entropy probably has the opposite sign: tabulated calorimetric entropies at 298 K put it at very roughly $+8$ J/(mol K), as expected for a product about ten per cent larger in volume than the reactants. At the given $\Delta H$, such a term would lower the crossing to about 840 K and widen the gap. The trial values of $\pm2$ J/(mol K) in Variation 2 therefore show a sensitivity and do not bound the real effect. The 1260 K result is the crossing of an ideal model, and it lies roughly 200 K or more below the rough observed limit.

**Answer to (c).** For coarse-grained material with a site preference of no more than about 10 kJ/mol and random mixing within each kind of site, the enthalpy and the neglected entropy changes matter most: 2 kJ/mol in the first, or 2 J/(mol K) in the second (Variation 2), moves the crossing by roughly 90 to 180 K. Site preferences of 10 kJ/mol (Variation 1) move it by roughly 40 to 50 K. One per cent of ideal solute in titania, with no other defects, moves it by less than 10 K, and so do micrometre grains with the rough boundary energy used above. Order between neighbours is not evaluated here; if strong, it could matter as much as the leading effects. Extreme cases can outweigh all of these: at the same $\Delta H$, confining all Ti to M2 would raise the crossing by about 475 K, and the rough boundary estimate for 10 nm grains, charged to the product alone, would raise it by about 460 K. The sign of that last shift depends on the reactants (rough combined volume 44 cm³/mol): with the same grain size and boundary energy on both sides the net rise is under 50 K, and with only the reactants at 10 nm the crossing falls by roughly 420 K.

## Variation 1: the cations prefer particular sites

**Question.** Let $x$ be the fraction of M1 sites occupied by Ti. Moving Ti from M2 to M1, in exchange for Al, releases an energy $w$ per mole. How does the crossing change for $w=\pm10$ kJ/mol, chosen as trial values?

**Solution.** There is one Ti per formula unit. M1 holds $x$ of it, so each of the two M2 sites has Ti fraction $y=(1-x)/2$. With random mixing within each kind of site,

$$
\begin{aligned}
S(x)=&-R[x\ln x+(1-x)\ln(1-x)]\\
&-2R[y\ln y+(1-y)\ln(1-y)].
\end{aligned}
$$

The equilibrium distribution minimizes $g(x)=-wx-TS(x)$. Since $dy/dx=-1/2$ and $y/(1-y)=(1-x)/(1+x)$,

$$
\frac{dg}{dx}=-w+RT\ln\frac{x}{1-x}
-RT\ln\frac{1-x}{1+x}=0,
$$

and therefore

$$
\frac{x(1+x)}{(1-x)^2}=e^{w/RT}.
$$

The left side rises steadily from zero to infinity for $0<x<1$, so there is one solution, and it is a minimum. For $w=0$ it gives $x+x^2=1-2x+x^2$, hence $x=1/3$, the random crystal.

The answer now depends on which crystal the 20 kJ/mol describes.

*It describes the partly ordered crystal at the crossing.* The crossing is then at $T=\Delta H/S(x)$, where $x$ is the equilibrium value at that same temperature. Since $S(x)<S_{\rm mix}$, it moves up. For $w=+10$ kJ/mol, $x=0.473$ and $S=15.34$ J/(mol K), giving 1304 K. For $w=-10$ kJ/mol the result is 1298 K.

*It describes the random crystal.* Ordering then also changes the enthalpy:

$$
\Delta G=\Delta H-w\left(x-\tfrac13\right)-TS(x).
$$

The equilibrium $x$ minimizes this expression, so $\Delta G$ lies below its random value and is already negative at $T^*$. The crossing moves down. For $w=+10$ kJ/mol, $x=0.484$ and the enthalpy is $20-10(0.484-0.333)=18.5$ kJ/mol. Division by $S=15.25$ J/(mol K), with unrounded values, gives 1212 K. For $w=-10$ kJ/mol the crossing is at 1216 K.

Two limiting cases show how much the result depends on both kinds of site taking part in the mixing. If all Ti is confined to M2, then $x=0$, $y=1/2$ and $S=2R\ln2=11.53$ J/(mol K). With $\Delta H$ held at 20 kJ/mol, the crossing would be at 1735 K. If all Ti sits on M1, the configurational entropy is zero and, at the same $\Delta H$, there is no crossing.

## Variation 2: the other entropy changes do not vanish

**Question.** Keep the cations random. How far does the crossing move if (i) there is a further constant entropy change of $\pm2$ J/(mol K), or (ii) the heat capacities of product and reactants differ by a constant $\Delta C_p=\pm2$ J/(mol K)?

**Solution.** In case (i),

$$
T=\frac{\Delta H}{S_{\rm mix}+\Delta S_{\rm other}}.
$$

An extra $+2$ J/(mol K) lowers the crossing to 1119 K, while $-2$ J/(mol K) raises it to 1441 K. The shifts are unequal because the entropy stands in the denominator.

In case (ii), let $\Delta H=20$ kJ/mol and $\Delta S_{\rm other}=0$ at $T_0=298.15$ K. Integrating $d\Delta H=\Delta C_p\,dT$ and $d\Delta S=\Delta C_p\,dT/T$ from $T_0$ gives

$$
\Delta G=\Delta H(T_0)-TS_{\rm mix}
+\Delta C_p\left[T-T_0-T\ln\frac{T}{T_0}\right].
$$

The bracket is zero at $T_0$, and its derivative, $-\ln(T/T_0)$, is negative above $T_0$. The bracket is therefore negative at the crossing. A positive $\Delta C_p$ stabilizes the compound and lowers the crossing to 1168 K; a negative one raises it to 1392 K.

In both cases, 2 J/(mol K) moves the crossing by roughly 90 to 180 K. For the trial values used here, that is more than the shift from a site preference of 10 kJ/mol and far more than that from micrometre grains or one per cent of solute in titania.

## Calculated quantities

```
Input formation enthalpy: 20.0 kJ/mol
Same enthalpy per formula unit: 0.2073 eV
Gas constant: 8.3145 J/(mol K)
Mixing entropy per formula unit: 1.9095 k_B
Mixing entropy S_mix: 15.877 J/(mol K)
Mixing entropy per mole of cations: 5.292 J/(mol K)
Exact count, N = 1: 9.1344 J/(mol K)
Exact count, N = 10: 14.3160 J/(mol K)
Exact count, N = 100: 15.6257 J/(mol K)
Exact count, N = 10000: 15.8724 J/(mol K)
Stirling deficit at N = 10000: 0.00442 J/(mol K)
Crossing temperature: 1259.7 K
Crossing temperature, converted: 987 deg C
Reaction free energy at 1000 K: 4.123 kJ/mol
Reaction free energy at 1260 K: -0.005 kJ/mol
Reaction free energy at 1500 K: -3.815 kJ/mol
Entropy with all Ti on M2: 11.526 J/(mol K)
Crossing with all Ti on M2, same H: 1735 K
Chosen site preference w: -10 kJ/mol
  H of actual crystal: x = 0.207, S = 15.40 J/(mol K), T = 1298 K
  H of random crystal: x = 0.199, S = 15.34 J/(mol K), T = 1216 K
Chosen site preference w: 10 kJ/mol
  H of actual crystal: x = 0.473, S = 15.34 J/(mol K), T = 1304 K
  H of random crystal: x = 0.484, S = 15.25 J/(mol K), T = 1212 K
Crossing, other entropy -2 J/(mol K): 1441 K
Crossing, other entropy +2 J/(mol K): 1119 K
Crossing, enthalpy shifted -2 kJ/mol: 1134 K
Crossing, enthalpy shifted +2 kJ/mol: 1386 K
Heat-capacity reference temperature: 298.15 K
Crossing, heat-capacity change -2 J/(mol K): 1392 K
Crossing, heat-capacity change +2 J/(mol K): 1168 K
Chosen solute fraction in TiO2: 0.01
Crossing with this solute: 1266.4 K
Rough boundary energy: 0.5 J/m^2
Rough molar volume: 49 cm^3/mol
Chosen grain size: 1 micrometre
Boundary energy per mole: 73.5 J/mol
Crossing with boundary energy: 1264.3 K
Pressure: 1 bar
Rough reaction volume: 5 cm^3/mol
Pressure-volume term: 0.50 J/mol
Very rough observed lower stability limit: 1500 K
Total entropy needed there for given H: 13.3 J/(mol K)
Needed entropy minus S_mix: -2.5 J/(mol K)
```
